# Parabolic Magnetoresistance from an Interaction Correction to the Longitudinal Conductivity

Suppose the resistivity $\rho_{xx}$ of a two-dimensional electron gas is measured at several temperatures in a field where $\mu B=1$, and it hardly changes. Reading $1/\rho_{xx}$ as the conductivity, one would conclude that the conductivity has no temperature-dependent correction. That conclusion can be wrong: an electron-electron correction that lowers the zero-field conductivity by several per cent may be present and leave almost no trace in $\rho_{xx}$ at this field. At lower fields the same correction raises the resistivity, and at higher fields it lowers it. To interpret such data one must follow the correction through the inversion of the conductivity tensor.

## Premise and conventions

The gas is degenerate and isotropic, with density $n$, effective mass $m^*$, scattering time $\tau$ and mobility $\mu=e\tau/m^*$. Define

$$\sigma_0=ne\mu,\quad \rho_0=\frac1{\sigma_0},\quad x=\mu B,\quad D=1+x^2. \tag{1}$$

The interaction adds a real quantity $d$ to $\sigma_{xx}$ and $\sigma_{yy}$. The premise is that $d$ does not depend on $B$ and that the Hall conductivity is uncorrected. This belongs to the diffusive regime, $k_BT\tau/\hbar\ll1$, in which an electron scatters many times within the thermal time $\hbar/k_BT$. It is taken here as given; what is derived is its consequence for the resistivity. The small parameter is $s=d/\sigma_0$, which is negative when interactions reduce the conductivity.

Electrons have charge $-e$ and $\mathbf B$ points along $+z$. Isotropy requires $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{xy}=-\sigma_{yx}$, so $\mathbf J=\sigma\mathbf E$ reads

$$J_x+iJ_y=(\sigma_{xx}+i\sigma_{yx})(E_x+iE_y)\equiv\sigma_c\,(E_x+iE_y), \tag{2}$$

as multiplying out the right side confirms. Inverting the tensor is then division by a complex number:

$$\rho_c\equiv\rho_{xx}+i\rho_{yx}=\frac1{\sigma_c}. \tag{3}$$

## The uncorrected gas

In the steady state the electric and magnetic forces balance friction, so $\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B)$, with $\mathbf v\times\mathbf B=(v_yB,-v_xB)$. Multiplying by $-ne$ and using $\mathbf J=-ne\mathbf v$ gives

$$J_x=\sigma_0E_x-xJ_y,\qquad J_y=\sigma_0E_y+xJ_x. \tag{4}$$

Add $i$ times the second equation to the first. The magnetic terms combine to $-xJ_y+ixJ_x=ix(J_x+iJ_y)$, hence

$$\sigma_c=\frac{\sigma_0}{1-ix}=\sigma_0\frac{1+ix}{D},\qquad \rho_c=\rho_0(1-ix). \tag{5}$$

Thus $\rho_{xx}=\rho_0$ at every field: this model has no classical magnetoresistance, although $\sigma_{xx}=\sigma_0/D$ falls strongly. The Hall resistivity is $\rho_{xy}=-\rho_{yx}=\rho_0x=B/(ne)$.

## The parabola

For a small change of $\sigma_c$, Eq. (3) gives $\delta\rho_c=-\delta\sigma_c/\sigma_c^2=-\rho_c^2\,\delta\sigma_c$. The premise says $\delta\sigma_c=d$, a real number. With Eq. (5),

$$\delta\rho_c=-\rho_0^2d\,(1-ix)^2=-\rho_0^2d\,(1-x^2-2ix). \tag{6}$$

The real part is the result sought:

$$\boxed{\rho_{xx}(B)=\rho_0-\rho_0^2\,(1-\mu^2B^2)\,d}\qquad\text{(first order in }d). \tag{7}$$

The correction is a parabola in $B$ that vanishes at $\mu B=1$. If $d<0$, the resistivity starts above $\rho_0$ and falls with field, a negative magnetoresistance. The imaginary part gives $\delta\rho_{yx}=2x\rho_0^2d$, so $\delta\rho_{xy}=-2x\rho_0^2d$. Divided by $\rho_{xy}=x\rho_0$, this is

$$\frac{\delta R_H}{R_H}=-2s. \tag{8}$$

An uncorrected Hall *conductivity* therefore implies a corrected Hall *coefficient*. At zero field $\delta\rho_{xx}/\rho_0=-s$, so the relative change of $R_H$ is twice that of the resistivity.

The zero has a simple origin. Write

$$\rho_{xx}=\frac{\sigma_{xx}}{\sigma_{xx}^2+\sigma_{yx}^2},\qquad
\left.\frac{\partial\rho_{xx}}{\partial\sigma_{xx}}\right|_{\sigma_{yx}}=\frac{\sigma_{yx}^2-\sigma_{xx}^2}{(\sigma_{xx}^2+\sigma_{yx}^2)^2}. \tag{9}$$

In weak field $\rho_{xx}\approx1/\sigma_{xx}$, and less conductivity means more resistivity. In strong field $\rho_{xx}\approx\sigma_{xx}/\sigma_{yx}^2$, and less conductivity means less resistivity. The two regimes meet where $\sigma_{xx}=\sigma_{yx}$, which by Eq. (5) is $x=1$. There $\rho_{xx}$ is at its maximum with respect to $\sigma_{xx}$ at fixed $\sigma_{yx}$, so a small $d$ has no first-order effect.

## Exact inversion

A maximum still leaves a second-order change, so the word "vanishes" needs a limit of accuracy. Keeping $d$ in full, $\sigma_c/\sigma_0=(1+sD+ix)/D$, and therefore

$$\frac{\rho_c}{\rho_0}=\frac{D(1+sD-ix)}{(1+sD)^2+x^2}. \tag{10}$$

The denominator is $1+x^2+2sD+s^2D^2=D(1+2s+s^2D)$. Cancelling $D$,

$$\frac{\rho_{xx}}{\rho_0}=\frac{1+sD}{1+2s+s^2D},\qquad
\frac{\rho_{xy}}{\rho_0}=\frac{x}{1+2s+s^2D}. \tag{11}$$

The resistivity equals $\rho_0$ when $1+sD=1+2s+s^2D$. For $s\neq0$ this gives $D(1-s)=2$, or

$$x_0=\sqrt{\frac{1+s}{1-s}}\approx1+s. \tag{12}$$

For negative $s$ the return to $\rho_0$ lies slightly below $\mu B=1$. At $x=1$ itself, setting $D=2$ in Eq. (11) gives $\rho_{xx}/\rho_0=1-2s^2/(1+2s+2s^2)$, which is below one for either sign of $s$, as a maximum requires.

To find how good the parabolic shape is, subtract the zero-field value $\rho_{xx}(0)=\rho_0/(1+s)$. Since $1+sD=1+s+sx^2$ and $1+2s+s^2D=(1+s)^2+s^2x^2$, the numerator over the common denominator is

$$(1+s)(1+s+sx^2)-(1+s)^2-s^2x^2=sx^2,$$

and so

$$\frac{\rho_{xx}(B)-\rho_{xx}(0)}{\rho_0}=\frac{s\,x^2}{(1+s)\left[(1+s)^2+s^2x^2\right]}. \tag{13}$$

The field enters the denominator only through $s^2x^2$. The curve thus stays close to a parabola while $|s|x\ll1$, but its coefficient is $s/(1+s)^3$ instead of $s$. Two conditions should be kept apart. The expansion behind Eq. (7) needs $|d|\ll|\sigma_c|$, that is $|s|\sqrt D\ll1$. For $d$ also to be a small part of $\sigma_{xx}=\sigma_0/D$ one needs the stronger condition $|s|D\ll1$. With negative $s$ and $|s|D>1$ the assumed $\sigma_{xx}$ would be negative, and the premise has certainly failed.

## Which mobility, and which crossing

The mobility in $\mu B=1$ is the Drude mobility, while an experiment usually supplies the low-field Hall mobility $\mu_H=\rho_{xy}/(B\rho_{xx})$. From Eq. (11) at $B\to0$,

$$\mu_H=\frac{\mu/(1+s)^2}{1/(1+s)}=\frac{\mu}{1+s}. \tag{14}$$

Multiplying by the field $B_0=x_0/\mu$ of Eq. (12),

$$\mu_HB_0=\frac1{1+s}\sqrt{\frac{1+s}{1-s}}=\frac1{\sqrt{1-s^2}}. \tag{15}$$

The first-order shift has cancelled: measured with $\mu_H$, the return to $\rho_0$ differs from one only by about $s^2/2$.

However, $\rho_0$ is not directly measured. What is seen is the crossing of curves taken at two temperatures, with corrections $s_1$ and $s_2$. Let their longitudinal conductivities be $a$ and $b$ and their common Hall conductivity $h_0$. Equal resistivities mean $a(b^2+h_0^2)=b(a^2+h_0^2)$, or $(b-a)(ab-h_0^2)=0$. For $a\neq b$ this requires $ab=h_0^2$. Inserting $a=\sigma_0(1+s_1D)/D$, the same form for $b$, and $h_0=\sigma_0x/D$ gives $(1+s_1D)(1+s_2D)=x^2=D-1$, hence

$$s_1s_2D^2+(s_1+s_2-1)D+2=0. \tag{16}$$

To first order $D\approx2(1+s_1+s_2)$ and $x\approx1+s_1+s_2$. The crossing is displaced by the sum of the two corrections.

## What the premise contributes

Let the Hall conductivity also change, by $h\sigma_0$. Then $\delta\sigma_c=(s+ih)\sigma_0$, and the real part of $-(s+ih)(1-x^2-2ix)$ gives

$$\frac{\delta\rho_{xx}}{\rho_0}=-s(1-x^2)-2hx. \tag{17}$$

At $x=1$ this is $-2h$. The first-order zero at $\mu B=1$ therefore requires the Hall conductivity to be uncorrected at that field.

A change of scattering time is the important contrast. If $\mu\to\mu(1+m)$ at fixed density, Eq. (5) becomes $\rho_c=1/[ne\mu(1+m)]-iB/(ne)$. The resistivity shifts by the same amount at all fields and $R_H$ is unchanged: there is no parabola. With both effects present, to first order,

$$\frac{\delta\rho_{xx}}{\rho_0}=-s(1-x^2)-m,\qquad x_0^2=1+\frac ms, \tag{18}$$

where the zero exists if $1+m/s>0$. The coefficient of $B^2$ does not contain $m$ at this order. The curvature is thus a safer measure of $d$ than the position of the zero.

Field independence of $d$ matters in another way. If $d$ fell as $1/D$, Eq. (7) would give a correction proportional to $(x^2-1)/(x^2+1)$. It has the same zero but saturates in strong field.

## A low-mobility heterostructure

Take $n=5\times10^{11}$ cm$^{-2}$, $\mu=10000$ cm$^2$/Vs and $m^*=0.067\,m_e$, round values for a strongly disordered GaAs heterostructure. Then $\sigma_0=801\ \mu$S, $\rho_0=1248\ \Omega$ per square, and $\mu B=1$ at 1 T. For the temperature dependence, use as input the logarithmic law

$$d=KG_0\ln\frac{k_BT\tau}{\hbar},\qquad G_0=\frac{e^2}{2\pi^2\hbar}=12.33\ \mu\text{S}, \tag{19}$$

with a chosen coefficient $K=0.5$. The pure logarithm is the limit of small $k_BT\tau/\hbar$; terms linear in this ratio are dropped, and at 1.2 K, where it is 0.06, they need not be negligible in a real sample. At 0.3 K, $k_BT\tau/\hbar=0.0150$, so $d=0.5\times12.33\times(-4.20)=-25.9\ \mu$S and $s=-25.9/801=-0.0323$. At 1.2 K the values are $-17.4\ \mu$S and $-0.0217$. The resistivities, in ohms per square, are:

| $B$ (T) | 0.3 K, exact | 0.3 K, Eq. (7) | 1.2 K, exact |
|---|---|---|---|
| 0 | 1290.0 | 1288.7 | 1276.0 |
| 0.5 | 1278.9 | 1278.6 | 1268.7 |
| 1.0 | 1245.5 | 1248.3 | 1247.1 |
| 1.5 | 1190.0 | 1197.8 | 1211.0 |

Between 0.3 and 1.2 K the resistivity changes by 14 $\Omega$ at zero field but by only 1.6 $\Omega$ at 1 T, where it also has the opposite sign. This is the near-invisibility described at the start. The exact 0.3 K curve falls from its zero-field value by 11.1, 44.5 and 100.0 $\Omega$ at the three fields, close to the ratio $1:4:9$, as Eq. (13) predicts.

The coefficient needs more care. In this model, which leaves out weak localization, the initial slope against $B^2$ at 0.3 K is $-44.6\ \Omega/\text{T}^2$. Since $\rho_0\mu=1/(ne)$, Eq. (13) makes this slope $d/[(ne)^2(1+s)^3]$. Multiplying by $(ne)^2$ alone gives $-28.6\ \mu$S, about 10% larger in magnitude than the true $d$; the factor $(1+s)^3=0.906$ restores $-25.9\ \mu$S.

The error grows if $K$ is found from temperature differences. The falls between 0 and 1 T are 44.5 and 28.9 $\Omega$ at the two temperatures. With $(ne)^2=0.642\ \mu\text{S}\,\text{T}^2/\Omega$, their difference gives $15.6\times0.642=10.0\ \mu$S. Dividing by $G_0\ln4=17.1\ \mu$S yields $K\approx0.59$, not 0.5. The reason is that $d/(1+s)^3\approx d(1-3s)$ has derivative $1-6s$ with respect to $d$, which doubles the relative error. If the mobility is constant, inverting the full measured tensor avoids this: the difference of the two $\sigma_{xx}$ values at one field is $d_1-d_2$.

The exact return to $\rho_0$ at 0.3 K is at 0.968 T, and the Hall mobility is 10334 cm$^2$/Vs; their product is 1.0005, in accordance with Eq. (15). The 0.3 and 1.2 K curves cross at 0.949 T, near the first-order value $1-0.0323-0.0217=0.946$. Taking $1/B$ at this crossing as the mobility would overestimate $\mu$ by about 5%.

## Comparison with real samples

A mobility of $10^4$ cm$^2$/Vs is low for GaAs heterostructures; clean ones reach $10^6$ cm$^2$/Vs and more. At $10^6$ the scattering time is a hundred times longer, $k_BT\tau/\hbar$ at 0.3 K becomes 1.5, and the diffusive premise is lost. Even in the present example the neglected effects are not all small beside $|s|\approx0.03$. Landau quantization makes $\rho_{xx}$ oscillate. The usual leading-harmonic estimate gives an amplitude of $3\times10^{-4}\rho_0$ at 1 T and 0.3 K if the quantum lifetime is $\tau/3$, but $0.17\rho_0$ if it equals $\tau$, as for short-range disorder. In the latter case the oscillations would dominate the parabola. For isotropic, short-range scattering, weak localization still contributes about $0.008\rho_0$ at 1 T; the 0.003 in the output is a scaling estimate without its numerical prefactor. Near zero field it is much larger: it lowers the conductivity by several tens of μS, more than the interaction does, and produces a sharp resistance peak. The zero-field values, initial slopes and low-field Hall mobilities above therefore describe a gas without weak localization. In a measurement it should be subtracted. Fitting the parabola only well above $\hbar/(2el^2)=0.024$ T, where $l$ is the mean free path, avoids the sharp peak but not the slowly decaying remainder. For the present numbers that remainder is estimated to steepen the fitted slope against $B^2$ (again for isotropic scattering) by 15 to 18% for a fit between 0.2 and 1 T, and by about 5% between 0.5 and 1.5 T. Zeeman splitting makes $d$ itself depend on field, but by less than $0.001\sigma_0$ at 1 T and 0.3 K; the 0.005 in the output is a generous upper bound. This too is a change of $\sigma_{xx}$ alone, so in $\rho_{xx}$ it is multiplied by $1-x^2$: to first order it drops out at $\mu B=1$ and distorts the parabola elsewhere.

Even with the oscillations left aside, the crossing is sensitive to the assumption of constant mobility. Short-range disorder adds a ballistic interaction term of order $m\sim2\pi(G_0/\sigma_0)k_BT\tau/\hbar$, which is 0.0014 at 0.3 K and 0.0058 at 1.2 K. Taken at this full size and with positive sign, it moves the crossing from 0.949 to 1.12 T, by 18%. This is an illustration, not a prediction: the prefactor depends on the interaction strength and can be much smaller or negative. For the strength that corresponds to $K=0.5$ in the standard theory it is about $-0.1$, and the crossing moves only to 0.93 T. The full-size shift is large because the two curves differ little near the crossing: a change of $m$ by about 0.004 competes with a change of $s$ by only about 0.011. A crossing near $\mu B=1$ is consequently weak evidence for the value of $\mu$, and a displaced one does not by itself exclude the interaction correction. The further values, including those at 0.6 K, are in the numerical output below.

## Calculated quantities

```
density n = 5.00e+11 cm^-2
mobility mu = 10000 cm2/Vs
effective mass = 0.067 m_e; |g| = 0.44
interaction coefficient K = 0.50
sigma0 = 801.09 uS; rho0 = 1248.30 ohm
G0 = e^2/(2 pi^2 hbar) = 12.331 uS
tau = 0.3809 ps; mean free path = 116.7 nm
kF*l = 20.68; Fermi energy = 17.86 meV
field at mu*B = 1: 1.000 T
T = 0.3 K: kB*T*tau/hbar = 0.0150, d = -25.91 uS, s = -0.03234
  exact return to rho0 at 0.9682 T; Hall mobility 10334 cm2/Vs
  Hall mobility times that field = 1.00052
  B = 0.0 T: rho_xx exact 1290.03 ohm, parabola 1288.68 ohm
  B = 0.5 T: rho_xx exact 1278.89 ohm, parabola 1278.58 ohm
  B = 1.0 T: rho_xx exact 1245.52 ohm, parabola 1248.30 ohm
  B = 1.5 T: rho_xx exact 1190.02 ohm, parabola 1197.83 ohm
T = 0.6 K: kB*T*tau/hbar = 0.0299, d = -21.64 uS, s = -0.02701
  exact return to rho0 at 0.9733 T; Hall mobility 10278 cm2/Vs
  Hall mobility times that field = 1.00036
  B = 0.0 T: rho_xx exact 1282.95 ohm, parabola 1282.02 ohm
  B = 0.5 T: rho_xx exact 1273.80 ohm, parabola 1273.59 ohm
  B = 1.0 T: rho_xx exact 1246.38 ohm, parabola 1248.30 ohm
  B = 1.5 T: rho_xx exact 1200.74 ohm, parabola 1206.16 ohm
T = 1.2 K: kB*T*tau/hbar = 0.0598, d = -17.36 uS, s = -0.02167
  exact return to rho0 at 0.9786 T; Hall mobility 10222 cm2/Vs
  Hall mobility times that field = 1.00023
  B = 0.0 T: rho_xx exact 1275.96 ohm, parabola 1275.36 ohm
  B = 0.5 T: rho_xx exact 1268.73 ohm, parabola 1268.59 ohm
  B = 1.0 T: rho_xx exact 1247.08 ohm, parabola 1248.30 ohm
  B = 1.5 T: rho_xx exact 1211.02 ohm, parabola 1214.48 ohm
curves at 0.3 K and 1.2 K cross at 0.9486 T
slope of rho_xx against B^2 at 0.3 K: -44.56 ohm/T^2
  d from slope*(n e)^2: -28.60 uS
neglected effects as fractions of rho0:
  oscillation amplitude, 1.0 T, 0.3 K: 3.2e-04 (tau/tau_q = 3), 1.7e-01 (tau/tau_q = 1)
  oscillation amplitude, 1.5 T, 0.3 K: 7.4e-03 (tau/tau_q = 3), 4.9e-01 (tau/tau_q = 1)
  weak localization left at 1.0 T, order: 3.4e-03
  Zeeman energy/(kB*T) at 1.0 T, 0.3 K: 0.985; order of effect: 5.2e-03
  thermal spread of tau, 1.0 T, 1.2 K: 5.5e-05
  ballistic mobility change, order, 0.3 K: 1.4e-03
  ballistic mobility change, order, 0.6 K: 2.9e-03
  ballistic mobility change, order, 1.2 K: 5.8e-03
crossing of coldest and warmest curves with it: 1.121 T
```
